# Negative capacitance and the thickness condition for stabilising it against domains: a program that tests the result

```python
"""Negative capacitance of a ferroelectric layer and its stabilisation.

Result under test: a layer with energy density U(D) has inverse capacitance
Lf*U''(D). In a periodic stack with dielectric layers Ld the uniform state
is stable if Lf < min over k of
   Lc(k) = (2/q) arctan( sqrt(eps_x r) tanh(k Ld/2) / eps_d ),
   r = 1/(|a| - g k^2) - eps_b,   q = k sqrt(eps_x/r),
whose k -> 0 limit is the condition against uniform polarisation.

Internal units: nm, relative permittivities, P and D in C/m^2, and fields
multiplied by the vacuum permittivity (also C/m^2). Then alpha = eps0*a,
beta = eps0*b, gamma = eps0*g (nm^2). F = alpha P^2/2 + beta P^4/4.
k: lateral wave number; xi = sqrt(gamma/|alpha|).
The stack ends in half dielectric layers on grounded ideal electrodes.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq, minimize, minimize_scalar

eps0 = sc.epsilon_0
# Illustrative values of titanate-like size, not one real film: in barium
# titanate the strain that gives eps_x = 500 also makes |a| about seven times
# larger, and with the g below the domain limit of Lf is then under 1 nm.
T, T0, curie = 300.0, 380.0, 1.5e5          # K
P0 = 0.20                                   # C/m^2
eps_b, eps_x, eps_d = 7.0, 500.0, 300.0
g_SI = 2e-11                                # J m^3/C^2
Lf, Ld, repeats = 5.2, 2.0, 50              # nm, nm, number
alpha = (T - T0) / curie
beta = -alpha / P0**2
gamma = g_SI * eps0 * 1e18
xi = np.sqrt(gamma / -alpha)
r0 = -1 / alpha - eps_b
U2 = alpha / (1 + eps_b * alpha)            # derived curvature U''(0)


def critical_film(k, ld, al=alpha, gm=gamma, ed=eps_d, eb=eps_b):
    """Derived film thickness at which the ripple k becomes soft."""
    r = 1 / (-al - gm * k**2) - eb
    q = k * np.sqrt(eps_x / r)
    return 2 / q * np.arctan(np.sqrt(eps_x * r) * np.tanh(k * ld / 2) / ed)


def thickest(ld, al=alpha, gm=gamma, ed=eps_d, eb=eps_b):
    """Minimum of critical_film over k, and the k where it occurs."""
    k = np.linspace(1e-3, 0.999, 4000) * np.sqrt(-al / gm)
    values = critical_film(k, ld, al, gm, ed, eb)
    i = np.argmin(values)
    return values[i], k[i]


def kernel(layers, k):
    """Finite-element depolarisation operator P -> -E_z, grounded ends.
    layers: (thickness, is_film, number of elements)."""
    h = np.concatenate([np.full(n, t / n) for t, _, n in layers])
    film = np.concatenate([np.full(n, f) for _, f, n in layers])
    ez = np.where(film, eps_b, eps_d)
    ex = np.where(film, eps_x, eps_d)
    n = len(h)
    i = np.arange(n)
    stiff, mass = ez / h, ex * k**2 * h / 6
    A = np.zeros((n + 1, n + 1))
    A[i, i] += stiff + 2 * mass
    A[i + 1, i + 1] += stiff + 2 * mass
    A[i, i + 1] += mass - stiff
    A[i + 1, i] += mass - stiff
    e = i[film]
    B = np.zeros((len(e), n + 1))
    B[np.arange(len(e)), e] = -1
    B[np.arange(len(e)), e + 1] = 1
    A, B = A[1:-1, 1:-1], B[:, 1:-1]
    K = B @ np.linalg.solve(A, B.T) / h[film][0]
    return (K + K.T) / 2


def half_cell(lf, ld, nf=20, nd=12):
    return [(lf / 2, True, nf), (ld / 2, False, nd)]


def stiffness(lf, ld, k, gz=0.0):
    """Lowest curvature of the energy for ripple k, from finite elements."""
    K = kernel(half_cell(lf, ld), k)
    n = len(K)
    d = np.diff(np.eye(n), axis=0) / (lf / 2 / n)
    return alpha + gamma * k**2 + np.linalg.eigvalsh(K + gz * d.T @ d)[0]


def softest(lf, ld, gz=0.0):
    k = np.linspace(0.05, 0.98, 32) / xi
    s = [stiffness(lf, ld, x, gz) for x in k]
    return min(s), k[int(np.argmin(s))]


def relax(lf, ld, k, volt, nx, start, nz=12):
    """Minimise the full nonlinear energy over P(x,z) in the half cell.
    Returns energy (units |alpha| P0^2 per point), P and mean D."""
    cell = half_cell(lf, ld, nz, 8)
    K = np.array([kernel(cell, m * k) + gamma * (m * k)**2 * np.eye(nz)
                  for m in range(nx // 2 + 1)])
    tf, td = lf / 2, ld / 2
    series = tf / eps_b + td / eps_d
    drive = volt / eps_b / series
    unit = -alpha * P0**2

    def energy(y):
        P = P0 * y.reshape(nx, nz)
        KP = np.fft.irfft(np.einsum('mij,mj->mi', K, np.fft.rfft(P, axis=0)),
                          n=nx, axis=0)
        u = alpha * P**2 / 2 + beta * P**4 / 4 + P * KP / 2 - drive * P
        grad = alpha * P + beta * P**3 + KP - drive
        return u.sum() / unit, (grad * P0 / unit).ravel()

    res = minimize(energy, np.ravel(start), jac=True, method='L-BFGS-B',
                   options=dict(maxiter=6000, maxfun=9000, maxcor=30,
                                ftol=1e-15, gtol=1e-8))
    P = P0 * res.x.reshape(nx, nz)
    return res.fun / P.size, P, (volt + tf * P.mean() / eps_b) / series


# --- Curvature of U(D), with U(D) found by direct minimisation over P
def U(D):
    f = lambda P: alpha*P**2/2 + beta*P**4/4 + (D - P)**2 / (2*eps_b)
    return minimize_scalar(f, bounds=(D - 0.05, D + 0.05), method='bounded',
                           options=dict(xatol=1e-11)).fun


def U_curvature(D, h=0.002):
    return (U(D + h) - 2 * U(D) + U(D - h)) / h**2


U2_numeric = U_curvature(0.0)
assert abs(U2_numeric / U2 - 1) < 1e-3
P_infl = P0 / np.sqrt(3)
D_infl = P_infl + eps_b * (alpha * P_infl + beta * P_infl**3)
assert U_curvature(0.97 * D_infl) < 0 < U_curvature(1.03 * D_infl)

# --- Uniform threshold against the electrostatic operator at k = 0
Ld_uniform = eps_d * Lf * abs(U2)
assert abs(stiffness(Lf, Ld_uniform, 0.0)) < 1e-6 * abs(alpha)
assert stiffness(Lf, 0.9 * Ld_uniform, 0.0) < 0

# --- Ripple threshold against a complete stack of three films
for u in (0.3, 0.6, 0.9):
    k = u / xi
    lf = critical_film(k, Ld)
    edge, mid, film = (Ld/2, False, 12), (Ld, False, 24), (lf, True, 24)
    w, v = np.linalg.eigh(kernel([edge, film, mid, film, mid, film, edge], k))
    assert abs(w[0] / (-alpha - gamma * k**2) - 1) < 3e-3
    assert abs(np.sign(v[:, 0]).sum()) == len(v)     # all films in phase

# --- Which instability comes first, and the weak-dielectric limit
Ld_cross = 2 * np.sqrt(3*gamma / (alpha**2 * r0 * (1 + eps_x*r0/eps_d**2)))
assert thickest(0.9 * Ld_cross)[1] * xi < 0.002
assert thickest(1.1 * Ld_cross)[1] * xi > 0.1
Lf_simple = 2 * np.pi * xi / np.sqrt(eps_x * -alpha)
assert abs(thickest(1e3, ed=0.01, eb=1e-9)[0] / Lf_simple - 1) < 1e-3

# --- Film limit by finite elements, without and with z gradient energy
Lf_domain, k_domain = thickest(Ld)
Lf_uniform = Ld / (eps_d * abs(U2))
Lf_max = thickest(1e3)[0]
fem_limit = lambda gz: brentq(lambda x: softest(x, Ld, gz)[0], 3, 40, xtol=1e-3)
Lf_fem = fem_limit(0.0)
assert abs(Lf_fem / Lf_domain - 1) < 5e-3
gz_SI = 5e-10
Lf_gz = fem_limit(gz_SI * eps0 * 1e18)
assert Lf_gz > Lf_fem
Ld_domain = brentq(lambda x: thickest(x)[0] - Lf, 0.5 * Ld_uniform, 50)

# --- Nonlinear minimisation: the example stack, without and with voltage
rng = np.random.default_rng(1)
nx, nz = 32, 12
ripple = np.cos(2*np.pi*np.arange(nx)/nx)[:, None] * np.ones(nz)
start = 0.7 * ripple + 0.05 * rng.standard_normal((nx, nz))
soft_value, k_soft = softest(Lf, Ld)
assert soft_value > 0
_, P_rest, _ = relax(Lf, Ld, k_soft, 0.0, nx, start)
assert abs(P_rest).max() < 1e-4 * P0
inverse_C = Ld / eps_d + Lf * U2            # nm, one repeat
D_small = 0.004
_, _, D_found = relax(Lf, Ld, k_soft, D_small*inverse_C/2, nx, start)
assert abs(D_found / D_small - 1) < 2e-3
D_work = 0.05
P_work = brentq(lambda P: P + eps_b*(alpha*P + beta*P**3) - D_work, 0, 0.1)
E_film = alpha * P_work + beta * P_work**3
E_diel = D_work / eps_d
V_cell = Ld * E_diel + Lf * E_film
_, P_bias, D_bias = relax(Lf, Ld, k_soft, V_cell / 2, nx, start)
assert abs(D_bias / D_work - 1) < 1e-3 and np.ptp(P_bias) < 1e-3 * P0
assert V_cell > 0 > E_film

# --- A thicker film: passes the uniform condition, fails against domains
Lf_thick = 8.0
assert Lf_domain < Lf_thick < Lf_uniform
_, P_uni, _ = relax(Lf_thick, Ld, 0.0, 0.0, 1, np.full((1, nz), 0.7))
assert abs(P_uni).max() < 1e-4 * P0
k_thick = softest(Lf_thick, Ld)[1]
e_dom, P_dom, D_dom = relax(Lf_thick, Ld, k_thick, 0.0, nx, start)
assert e_dom < -1e-3 and abs(P_dom.mean()) < 1e-3 * P0
v_small = Ld / 2 * 0.01 / eps_d
D_resp = relax(Lf_thick, Ld, k_thick, v_small, nx, P_dom / P0)[2] - D_dom
assert D_resp > 0
eps_dom = Lf_thick/2 * D_resp / (v_small - Ld/2 * D_resp / eps_d)

# --- Sizes of neglected effects
to_uF = eps0 / 1e-9 * 100                   # (1/nm) -> uF/cm^2
gain = Ld / eps_d / inverse_C
screen = 0.01                               # nm per electrode, rough
gain_el = ((repeats*Ld/eps_d + 2*screen) / (repeats*inverse_C + 2*screen))
cold, warm = [thickest(Ld, al=(t - T0) / curie)[0] for t in (250.0, 350.0)]
g_high = 1e-10
Lf_ghigh = thickest(Ld, gm=g_high * eps0 * 1e18)[0]
sto_cubic = 7e9                             # V m^5/C^3, rough
nonlinear = sto_cubic * D_work**2 * eps_d * eps0
nonlocal_d = gamma * k_domain**2 * eps_d
kk = np.linspace(0.005, 1.0, 80) / xi
soft = np.array([stiffness(Lf, Ld, x) for x in kk])
P2 = (sc.k * T * eps0 / (Lf * 1e-9) * 1e18
      * trapezoid(kk / soft, kk) / (2 * np.pi))
V_total = repeats * V_cell * 1e-9 / eps0
thick_nm = repeats * (Lf + Ld)
barrier = 1.0                               # eV, rough
z = np.linspace(0, thick_nm * 1e-9, 4001)
height = np.maximum(barrier - V_total * z / z[-1], 0) * sc.e
wkb = 2 * trapezoid(np.sqrt(2 * sc.m_e * height), z) / sc.hbar
rich = 4 * np.pi * sc.m_e * sc.k**2 * sc.e / sc.h**3
leak = rich * T**2 * np.exp(-barrier * sc.e / (sc.k * T))
MV = 1 / eps0 / 1e8

print(f"temperature, Curie-Weiss temperature: {T:.0f}, {T0:.0f} K")
print(f"Curie constant: {curie:.2e} K")
print(f"spontaneous polarisation P0: {P0*100:.1f} uC/cm2")
print(f"relative eps_b, eps_x, eps_d: {eps_b:.0f}, {eps_x:.0f}, {eps_d:.0f}")
print(f"a: {alpha/eps0:.3e} m/F")
print(f"b: {beta/eps0:.3e} m^5/(F C^2)")
print(f"g: {g_SI:.1e} J m^3/C^2")
print(f"length xi: {xi:.3f} nm")
print(f"layers Lf, Ld: {Lf:.1f}, {Ld:.1f} nm; repeats: {repeats}")
print(f"U''(0) formula: {U2/eps0:.4e} m/F")
print(f"U''(0) from minimised U(D): {U2_numeric/eps0:.4e} m/F")
print(f"negative relative film permittivity 1/(eps0 U''): {1/U2:.0f}")
print(f"concave region ends at D: {D_infl*100:.2f} uC/cm2")
print(f"least Ld against uniform polarisation: {Ld_uniform:.3f} nm")
print(f"least Ld against domains too: {Ld_domain:.3f} nm")
print(f"greatest Lf at this Ld, uniform only: {Lf_uniform:.2f} nm")
print(f"greatest Lf at this Ld, domains: {Lf_domain:.3f} nm")
print(f"same limit by finite elements: {Lf_fem:.3f} nm")
print(f"lateral period at that limit: {2*np.pi/k_domain:.2f} nm")
print(f"greatest Lf for any Ld: {Lf_max:.3f} nm")
print(f"simple estimate 2 pi xi/sqrt(eps_x|a|): {Lf_simple:.2f} nm")
print(f"Ld below which uniform instability leads: {Ld_cross:.3f} nm")
print(f"film thickness at that crossing: {r0*Ld_cross/eps_d:.2f} nm")
print(f"softest curvature in example / |a|: {soft_value/-alpha:.3f}")
print(f"capacitance, one repeat: {to_uF/inverse_C:.1f} uF/cm2")
print(f"capacitance, its dielectric alone: {to_uF*eps_d/Ld:.1f} uF/cm2")
print(f"capacitance, its film alone: {to_uF/(Lf*U2):.1f} uF/cm2")
print(f"capacitance, whole stack: {to_uF/inverse_C/repeats:.3f} uF/cm2")
print(f"gain over dielectric alone: {gain:.3f}")
print(f"working charge D: {D_work*100:.1f} uC/cm2")
print(f"D from nonlinear minimisation: {D_bias*100:.4f} uC/cm2")
print(f"field in film: {E_film*MV:.4f} MV/cm")
print(f"field in dielectric: {E_diel*MV:.4f} MV/cm")
print(f"film voltage, one repeat: {Lf*E_film*1e-6/eps0:.2f} mV")
print(f"dielectric voltage, one repeat: {Ld*E_diel*1e-6/eps0:.2f} mV")
print(f"stack voltage: {V_total:.3f} V; thickness: {thick_nm:.0f} nm")
print(f"thicker film tested: {Lf_thick:.1f} nm")
print(f"its domain period: {2*np.pi/k_thick:.2f} nm")
print(f"its rms polarisation: {P_dom.std()*100:.2f} uC/cm2")
print(f"its energy density: {e_dom*-alpha*P0**2/eps0/1e6:.4f} MJ/m3")
print(f"its film permittivity with domains, finite voltage: {eps_dom:.0f}")
print(f"domain limit of Lf, only a taken at 250 K: {cold:.2f} nm")
print(f"domain limit of Lf, only a taken at 350 K: {warm:.2f} nm")
print(f"domain limit if g = {g_high:.0e} J m^3/C^2: {Lf_ghigh:.2f} nm")
print(f"domain limit with z-gradient {gz_SI:.0e} J m^3/C^2: {Lf_gz:.2f} nm")
print(f"electrode screening length, each: {screen:.3f} nm")
print(f"gain with the same electrodes in both stacks: {gain_el:.3f}")
print(f"dielectric nonlinearity, field change: {100*nonlinear:.1f} percent")
print(f"dielectric nonlocality at soft k: {100*nonlocal_d:.1f} percent")
print(f"thermal rms P, soft branch: {np.sqrt(P2)*100:.2f} uC/cm2")
print(f"its shift 3b<P^2>/|a|: {3*beta*P2/-alpha:.3f}")
print(f"rough breakdown field / dielectric field: {1.0/(E_diel*MV):.1f}")
print(f"tunnelling exponent, {barrier:.1f} eV barrier: {wkb:.0f}")
print(f"thermionic leakage, no barrier lowering: {leak/1e4:.2e} A/cm2")
print(f"time to leak the working charge: {D_work/leak:.2e} s")
print("no test failed")
```

Printed output:

```
temperature, Curie-Weiss temperature: 300, 380 K
Curie constant: 1.50e+05 K
spontaneous polarisation P0: 20.0 uC/cm2
relative eps_b, eps_x, eps_d: 7, 500, 300
a: -6.024e+07 m/F
b: 1.506e+09 m^5/(F C^2)
g: 2.0e-11 J m^3/C^2
length xi: 0.576 nm
layers Lf, Ld: 5.2, 2.0 nm; repeats: 50
U''(0) formula: -6.0461e+07 m/F
U''(0) from minimised U(D): -6.0458e+07 m/F
negative relative film permittivity 1/(eps0 U''): -1868
concave region ends at D: 11.52 uC/cm2
least Ld against uniform polarisation: 0.835 nm
least Ld against domains too: 1.090 nm
greatest Lf at this Ld, uniform only: 12.45 nm
greatest Lf at this Ld, domains: 5.811 nm
same limit by finite elements: 5.812 nm
lateral period at that limit: 5.54 nm
greatest Lf for any Ld: 6.024 nm
simple estimate 2 pi xi/sqrt(eps_x|a|): 7.01 nm
Ld below which uniform instability leads: 0.593 nm
film thickness at that crossing: 3.69 nm
softest curvature in example / |a|: 0.111
capacitance, one repeat: 228.0 uF/cm2
capacitance, its dielectric alone: 132.8 uF/cm2
capacitance, its film alone: -318.1 uF/cm2
capacitance, whole stack: 4.561 uF/cm2
gain over dielectric alone: 1.717
working charge D: 5.0 uC/cm2
D from nonlinear minimisation: 5.0000 uC/cm2
field in film: -0.0283 MV/cm
field in dielectric: 0.1882 MV/cm
film voltage, one repeat: -14.73 mV
dielectric voltage, one repeat: 37.65 mV
stack voltage: 1.146 V; thickness: 360 nm
thicker film tested: 8.0 nm
its domain period: 6.47 nm
its rms polarisation: 7.66 uC/cm2
its energy density: -0.0228 MJ/m3
its film permittivity with domains, finite voltage: -2760
domain limit of Lf, only a taken at 250 K: 3.46 nm
domain limit of Lf, only a taken at 350 K: 16.07 nm
domain limit if g = 1e-10 J m^3/C^2: 10.83 nm
domain limit with z-gradient 5e-10 J m^3/C^2: 8.19 nm
electrode screening length, each: 0.010 nm
gain with the same electrodes in both stacks: 1.650
dielectric nonlinearity, field change: 4.6 percent
dielectric nonlocality at soft k: 6.8 percent
thermal rms P, soft branch: 12.72 uC/cm2
its shift 3b<P^2>/|a|: 1.213
rough breakdown field / dielectric field: 5.3
tunnelling exponent, 1.0 eV barrier: 2146
thermionic leakage, no barrier lowering: 1.72e-10 A/cm2
time to leak the working charge: 2.91e+04 s
no test failed
```
